# Band step from the interface charges of an InGaN back barrier: verification in Python

```python
# Result under test: two opposite sheet charges +sigma (channel side) and -sigma
# (buffer side), a distance d apart in a medium of relative permittivity eps_r,
# raise the electron energy on the buffer side by e*sigma*d/(eps0*eps_r).
# If the potential is held at the electron gas and at a plane a distance T below
# it, the rise at depth x (measured from the electron gas) is step*(1 - x/T)
# on the buffer side of both sheets.
# Energies in eV equal potentials in volts with reversed sign.
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal

nm = 1e-9
sigma = 0.016            # C/m^2
d = 1.0 * nm
eps_r = 9.0
eps = epsilon_0 * eps_r
channel = 10.0 * nm      # electron gas to InGaN
buffer_thick = 1000.0 * nm
buffer_thin = 100.0 * nm

field = sigma / eps
step = field * d         # eV

# Coulomb's law: sum over rings of two finite discs, on the axis
radius = 1000.0 * nm


def disc_pair_potential(z_plus, z_minus):
    """Potential at distances z_plus, z_minus (nm) from the two discs."""
    def ring(s):
        return s / np.hypot(s, z_plus) - s / np.hypot(s, z_minus)
    edges = [0.0, 1.0, 10.0, 100.0, radius / nm]
    total = sum(quad(ring, a, b)[0] for a, b in zip(edges[:-1], edges[1:]))
    return sigma * total * nm / (2 * eps)


coulomb_step = (disc_pair_potential(0.0, d / nm)
                - disc_pair_potential(d / nm, 0.0))
assert abs(coulomb_step / step - 1) < 1e-3   # finite disc: relative d/(2R)


# Poisson's equation on a grid, potential change zero at both ends
def solve_poisson(buffer, charge, blur=0.0, h=0.1 * nm):
    total = channel + d + buffer
    n = int(round(total / h))
    x = np.arange(n + 1) * h
    rho = np.zeros(n + 1)
    for centre, q in ((channel, charge), (channel + d, -charge)):
        if blur == 0.0:
            rho[int(round(centre / h))] += q / h
        else:
            rho += (q * np.exp(-0.5 * ((x - centre) / blur) ** 2)
                    / (blur * np.sqrt(2 * np.pi)))
    bands = np.ones((3, n - 1))
    bands[1] = -2.0
    phi = np.zeros(n + 1)
    phi[1:-1] = solve_banded((1, 1), bands, -h * h * rho[1:-1] / eps)
    return x, -phi       # electron energy change in eV


def energy_at(solution, position):
    return float(np.interp(position, *solution))


lower_face = channel + d
lifts = {}
for buffer in (buffer_thick, buffer_thin):
    total = lower_face + buffer
    solution = solve_poisson(buffer, sigma)
    lifts[buffer] = energy_at(solution, lower_face)
    for depth in (lower_face, lower_face + 0.5 * buffer):
        predicted = step * (1 - depth / total)
        assert abs(energy_at(solution, depth) - predicted) < 1e-6

sharp = solve_poisson(buffer_thick, sigma)
total_thick = lower_face + buffer_thick
middle_lift = energy_at(sharp, lower_face + 0.5 * buffer_thick)
reverse = energy_at(solve_poisson(buffer_thick, -sigma), lower_face)
assert lifts[buffer_thick] > 0 > reverse

# Blurring both interfaces alike leaves the step unchanged outside the blur
blur = 0.25 * nm
probe = lower_face + 3 * nm
blurred = energy_at(solve_poisson(buffer_thick, sigma, blur), probe)
blur_shift = blurred - energy_at(sharp, probe)
assert abs(blur_shift) < 1e-5

# Electron-gas change from the solved field next to the held channel plane
grid, energy = sharp
slope = (energy[1] - energy[0]) / (grid[1] - grid[0])
gas_change = -eps * slope / e
assert abs(gas_change / (eps * step / (e * total_thick)) - 1) < 1e-4

# Sizes of effects outside the simple model
monolayer = 0.26 * nm    # rough
monolayer_shift = field * monolayer
step_eps10 = sigma * d / (10.0 * epsilon_0)
breakdown = 3.0          # MV/cm, rough value for GaN
gap = 3.4                # eV, rough value for GaN
mass = 0.2 * m_e         # rough electron mass in GaN
decay = hbar / np.sqrt(2 * mass * step * e)
kT300, kT425 = k * 300 / e, k * 425 / e
assert step < gap


# Lowest electron state with the InGaN notch, flat channel band at energy zero
def lowest_state(offset, h):
    left, right = 60.0 * nm, 12.0 * nm
    n = int(round((left + right) / h))
    x = -left + (np.arange(n) + 0.5) * h
    inside = (x > 0) & (x < d)
    potential = np.where(x > d, step, 0.0)
    potential[inside] = -offset + field * x[inside]
    hop = hbar ** 2 / (2 * mass * h * h * e)
    return eigh_tridiagonal(potential + 2 * hop, -hop * np.ones(n - 1),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


notch = {}
for offset in (0.2, 0.3):
    coarse = lowest_state(offset, 0.05 * nm)
    fine = lowest_state(offset, 0.025 * nm)
    assert abs(fine - coarse) < 5e-4
    assert fine > -kT300     # any binding is weaker than kT
    notch[offset] = (fine, fine - coarse)
empty_box = (hbar * np.pi / (60 * nm)) ** 2 / (2 * mass * e)

assert abs(step - 0.20) < 0.005

print(f"sheet charge: {sigma:.3f} C/m2 = {sigma * 100:.1f} uC/cm2")
print(f"sheet charge / e: {sigma / e * 1e-4:.3e} per cm2")
print(f"InGaN thickness: {d / nm:.1f} nm; relative permittivity: {eps_r:.0f}")
print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"field in layer: {field:.4e} V/m = {field * 1e-8:.2f} MV/cm")
print(f"conduction-band step: {step:.4f} eV")
print(f"step from Coulomb sum, disc radius {radius / nm:.0f} nm: "
      f"{coulomb_step:.4f} eV")
print(f"electron gas to InGaN: {channel / nm:.0f} nm")
for buffer, lift in lifts.items():
    print(f"lift just below InGaN, buffer {buffer / nm:.0f} nm: {lift:.4f} eV")
print(f"lift halfway down the thick buffer: {middle_lift:.4f} eV")
print(f"lift with reversed charges, thick buffer: {reverse:.4f} eV")
print(f"interface blur (standard deviation): {blur / nm:.2f} nm")
print(f"size of lift change from blur: below 1e-5 eV: {abs(blur_shift) < 1e-5}")
print(f"electron-gas density increase: {gas_change * 1e-4:.2e} per cm2")
print(f"monolayer thickness (rough): {monolayer / nm:.2f} nm")
print(f"step change per monolayer: {monolayer_shift:.3f} eV")
print(f"step if relative permittivity is 10: {step_eps10:.3f} eV")
print(f"GaN breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"field / breakdown field: {field * 1e-8 / breakdown:.2f}")
print(f"GaN gap (rough): {gap:.1f} eV")
print(f"electron mass (rough): {mass / m_e:.1f} free-electron masses")
print(f"wave decay length in raised buffer: {decay / nm:.2f} nm")
print(f"kT at 300 K: {kT300 * 1e3:.1f} meV; at 425 K: {kT425 * 1e3:.1f} meV")
print(f"buffer electron factor at 300 K: {np.exp(-step / kT300):.1e}")
print(f"buffer electron factor at 425 K: {np.exp(-step / kT425):.1e}")
for offset, (level, shift) in notch.items():
    print(f"lowest state, band offset {offset:.1f} eV: {level * 1e3:.2f} meV "
          f"(mesh shift {shift * 1e3:.3f} meV)")
print(f"lowest state of a hard-walled 60 nm box: {empty_box * 1e3:.2f} meV")
print("all assertions hold")
```

It prints:

```
sheet charge: 0.016 C/m2 = 1.6 uC/cm2
sheet charge / e: 9.986e+12 per cm2
InGaN thickness: 1.0 nm; relative permittivity: 9
vacuum permittivity: 8.8542e-12 F/m
field in layer: 2.0078e+08 V/m = 2.01 MV/cm
conduction-band step: 0.2008 eV
step from Coulomb sum, disc radius 1000 nm: 0.2007 eV
electron gas to InGaN: 10 nm
lift just below InGaN, buffer 1000 nm: 0.1986 eV
lift just below InGaN, buffer 100 nm: 0.1809 eV
lift halfway down the thick buffer: 0.0993 eV
lift with reversed charges, thick buffer: -0.1986 eV
interface blur (standard deviation): 0.25 nm
size of lift change from blur: below 1e-5 eV: True
electron-gas density increase: 9.88e+09 per cm2
monolayer thickness (rough): 0.26 nm
step change per monolayer: 0.052 eV
step if relative permittivity is 10: 0.181 eV
GaN breakdown field (rough): 3 MV/cm
field / breakdown field: 0.67
GaN gap (rough): 3.4 eV
electron mass (rough): 0.2 free-electron masses
wave decay length in raised buffer: 0.97 nm
kT at 300 K: 25.9 meV; at 425 K: 36.6 meV
buffer electron factor at 300 K: 4.2e-04
buffer electron factor at 425 K: 4.2e-03
lowest state, band offset 0.2 eV: 0.40 meV (mesh shift 0.000 meV)
lowest state, band offset 0.3 eV: -10.62 meV (mesh shift 0.020 meV)
lowest state of a hard-walled 60 nm box: 0.52 meV
all assertions hold
```
